# From a screened hybrid kernel to the Wannier exciton equation: a numerical check

```python
# Result under test (Rydberg units: hbar=1, e^2=2, Ry, bohr, masses in m_e, kinetic k^2/m).
# A hybrid with Fock kernel w(r)=(2/r)[1/eps+(alpha-1/eps)erfc(gamma r)] gives, in Tamm-Dancoff
# (TDA) form for two parabolic bands, [-lap/mu-2/(eps r)]phi=(omega-Eg)phi, levels -Eb/n^2,
# Eb=mu/eps^2, radius a=eps/mu. Corrections, x=Eb/Eg, a_s=scattering length of short-range terms:
# short range 4 a_s/a, nonparabolic -5x/2, overlaps +4x, beyond TDA -(8 sqrt2/pi)(5/3-pi/2)x^1.5
# (units of Eb; band terms for H=m beta+P alpha.k, m=Eg/2, P^2=m/mu, with 2/(eps r) alone as
# the kernel). The erfc part of w is left out of the band terms; unless alpha=1/eps it can change
# the beyond-TDA shift severalfold: about -0.002 Eb with the full w in the worked example.
# A,B: response matrices, i dx/dt = A x + B x*. J,s: strength and width of a smeared contact.
import numpy as np
from scipy.linalg import eigh, expm, cholesky, solve_triangular
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc, gamma as Gam
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, dft
pi = np.pi
Ry_meV = pc['Rydberg constant times hc in eV'][0]*1e3
bohr_nm = pc['Bohr radius'][0]*1e9
def out(label, v, unit=''): print(f"{label} = {v:.6g} {unit}".rstrip())

# ---- A and B from a finite-difference Jacobian of [F[D],D], water / 6-31G
mol = gto.M(atom='O 0 0 0; H 0 1.43 1.11; H 0 -1.43 1.11', unit='Bohr', basis='6-31g', verbose=0)
al_m, eps_m, gam_m, slater = 0.25, 10.0, 0.3, 0.75
mf = scf.RHF(mol); mf.kernel()
grid = dft.gen_grid.Grids(mol); grid.level = 1; grid.build()
eri_ao = 2*mol.intor('int2e')
with mol.with_range_coulomb(gam_m): erf_ao = 2*mol.intor('int2e')
w_ao = al_m*eri_ao + (1/eps_m - al_m)*erf_ao
h_ao = 2*mf.get_hcore(); ao = dft.numint.eval_ao(mol, grid.coords); wt = grid.weights
def tr4(t, C): return np.einsum('pqrs,pi,qj,rk,sl->ijkl', t, C, C, C, C, optimize=True)
def setup(C): return C.T@h_ao@C, tr4(eri_ao, C), tr4(w_ao, C), ao@C
def density(D, phi): return np.maximum(2*((phi@D.real)*phi).sum(1), 1e-30)
def vloc(rho): return -2*slater*(3*rho/pi)**(1/3)
def fock(D, ints, const=0.0):
    h, g, w, phi = ints
    return (h + 2*np.einsum('pqrs,sr->pq', g, D) - np.einsum('prsq,rs->pq', w, D) - const*D
            + phi.T@(phi*(wt*vloc(density(D, phi)))[:, None]))
nb, no = mol.nao, mol.nelectron//2; nv = nb - no
D0 = np.diag([1.0]*no + [0.0]*nv); ints = setup(mf.mo_coeff); D = D0.copy()
for it in range(300):
    e, U = np.linalg.eigh(fock(D, ints)); D = 0.6*D + 0.4*U[:, :no]@U[:, :no].T
ints = setup(mf.mo_coeff@U); F0 = fock(D0, ints)
assert abs(F0 - np.diag(e)).max() < 1e-8
def jacobian(phase, const=0.0, lam=1e-4):
    R = np.zeros((nv, no, nv, no), complex)
    for b in range(nv):
        for j in range(no):
            for sg in (1, -1):
                kap = np.zeros((nb, nb), complex); z = sg*lam*phase
                kap[no+b, j] = z; kap[j, no+b] = -np.conj(z)
                Ur = expm(kap); Dr = Ur@D0@Ur.conj().T; Fr = fock(Dr, ints, const)
                R[:, :, b, j] += sg*(Fr@Dr - Dr@Fr)[no:, :no]/(2*lam*phase)
    return R.reshape(nv*no, -1)
h, g, w, phi = ints; o, v = slice(0, no), slice(no, nb)
rho = density(D0, phi); pair = (phi[:, v, None]*phi[:, None, o]).reshape(len(wt), -1)
direct = 2*g[v, o, v, o].reshape(nv*no, -1) + 2*pair.T@(pair*(wt*vloc(rho)/(3*rho))[:, None])
A = np.diag((e[v, None]-e[None, o]).ravel()) + direct \
    - np.einsum('abji->aibj', w[v, v, o, o]).reshape(nv*no, -1)
B = direct - np.einsum('ajbi->aibj', w[v, o, v, o]).reshape(nv*no, -1)
Jre, Jim = jacobian(1.0), jacobian(1j)
err = max(abs(Jre-(A+B)).max(), abs(Jim-(A-B)).max()); assert err < 1e-5
cst = 0.2; Fc = fock(D0, ints, cst)
gapshift = (Fc[no, no]-Fc[no-1, no-1]) - (e[no]-e[no-1])
assert abs(gapshift-cst) < 1e-7 and abs(jacobian(1.0, cst)-(A+B)).max() < 1e-5
print(f"water 6-31G: alpha={al_m}, eps={eps_m}, gamma={gam_m} 1/bohr, Slater factor {slater}")
out("water max |Jacobian - (A+-B)|", err, "Ry"); out("water orbital gap", e[no]-e[no-1], "Ry")
out("water lowest TDA singlet", np.linalg.eigvalsh(A)[0], "Ry")
out("gap shift for constant kernel of 0.2 Ry", gapshift, "Ry")

# ---- Bloch reduction in a 1D crystal: real-space double sum against sum over G
d, N, nmax, sw = 6.0, 5, 8, 1.0; L = N*d; ns = np.arange(-nmax, nmax+1); gs = 2*pi*ns/d
dn = ns[:, None]-ns[None, :]
Vpw = -0.3*(abs(dn) == 1) + 0.1j*(dn == 2) - 0.1j*(dn == -2)
xs = np.arange(48*N)*L/(48*N); dx = xs[1]
def bloch(k):
    c = np.linalg.eigh(np.diag((k+gs)**2) + Vpw)[1][:, :2]
    return c, np.exp(1j*np.outer(xs, k+gs))@c/np.sqrt(L)
def ovl(c1, c2, G):
    return sum(np.conj(c1[i+G])*c2[i] for i in range(len(ns)) if 0 <= i+G < len(ns))
wx = sum(np.exp(-(xs[:, None]-xs[None, :]+n*L)**2/(2*sw**2)) for n in range(-2, 3))
wq = lambda q: np.sqrt(2*pi)*sw*np.exp(-q*q*sw*sw/2)
k1, k2_ = 2*pi/L, -4*pi/L; (c1, p1), (c2, p2) = bloch(k1), bloch(k2_)
ex_r = (p1[:, 1].conj()*p2[:, 1])@wx@(p2[:, 0].conj()*p1[:, 0])*dx*dx
ex_G = sum(wq(k1-k2_+2*pi*G/d)*ovl(c1[:, 1], c2[:, 1], G)*np.conj(ovl(c1[:, 0], c2[:, 0], G))
           for G in range(-8, 9))/L
ha_r = (p1[:, 1].conj()*p1[:, 0])@wx@(p2[:, 0].conj()*p2[:, 1])*dx*dx
ha_G = sum(wq(2*pi*G/d)*ovl(c1[:, 1], c1[:, 0], G)*np.conj(ovl(c2[:, 1], c2[:, 0], G))
           for G in range(-8, 9) if G != 0)/L
assert abs(ex_r-ex_G) < 1e-10 and abs(ha_r-ha_G) < 1e-10 and min(abs(ex_r), abs(ha_r)) > 1e-5
out("1D Bloch reduction max error", max(abs(ex_r-ex_G), abs(ha_r-ha_G)), "Ry")

# ---- worked-example parameters
me, mh, eps, Eg, alpha, gam, J, s = 0.2, 0.2, 10.0, 0.1, 0.25, 0.1, 20.0, 5.0
mu = me*mh/(me+mh); a = eps/mu; Eb = mu/eps**2; x0 = Eb/Eg

# ---- Fourier transform of erfc(gamma r)/r
for q in (0.02, 0.2, 0.7):
    num = 4*pi/q*quad(lambda r: erfc(gam*r)*np.sin(q*r), 0, 70, limit=400)[0]
    assert abs(num/(4*pi/q**2*(1-np.exp(-q*q/(4*gam**2))))-1) < 1e-7

# ---- 1s and 2s solve the momentum-space integral equation
for n, f in ((1, lambda t: 1/(1+t*t)**2), (2, lambda t: (1-4*t*t)/(1+4*t*t)**3)):
    for t in (0.1, 0.8, 3.0):
        ker = lambda u: (u/t)*np.log(abs((t+u)/(t-u)))*f(u)
        rhs = 2/(pi*eps*a)*sum(quad(ker, lo, hi, limit=300)[0]
                               for lo, hi in ((0, t), (t, 2*t), (2*t, np.inf)))
        assert abs(((t/a)**2/mu + Eb/n**2)*f(t) - rhs) < 1e-6*Eb

# ---- spectrum in physical units, Gaussian basis r^l exp(-z r^2)
def levels(m1, m2, ep, l):
    z = 2e-9*1.8**np.arange(44); p = z[:, None]+z[None, :]; zz = np.outer(z, z)
    S = (2*np.sqrt(zz)/p)**(l+1.5)
    H = (1/m1+1/m2)*(4*l+6)*zz/p*S - (2/ep)*np.sqrt(p)*Gam(l+1)/Gam(l+1.5)*S
    return eigh(H, S, eigvals_only=True)
for m1, m2, ep in ((me, mh, eps), (0.1, 0.5, 12.0), (0.4, 1.5, 4.0)):
    for l in range(3):
        ev = levels(m1, m2, ep, l); eb = m1*m2/(m1+m2)/ep**2
        for n in range(l+1, 4): assert abs(ev[n-l-1]+eb/n**2) < 2e-5*eb

# ---- k mesh of period Lm without q=0: explicit sum against the Madelung formula
def shell(n):
    r = np.arange(-n, n+1)**2
    R = np.sqrt(r[:, None, None]+r[None, :, None]+r[None, None, :]).ravel()
    return R[R > 0]
R = shell(5); eta = 2.0
xi = -((erfc(eta*R)/R).sum() + (np.exp(-(pi*R/eta)**2)/(pi*R*R)).sum() - pi/eta**2 - 2*eta/np.sqrt(pi))
Lm = 12*a; R = shell(60); q = 2*pi*R[R <= 60]/Lm; form = lambda t: 1/(1+t*t/4)**2
mesh = (8*pi/(eps*q*q)*form(q*a)).sum()/Lm**3 + 4/(pi*eps*a)*quad(form, 2*pi*60*a/Lm, np.inf)[0]
mesh_f = 2/(eps*a) - 2*xi/(eps*Lm) + 4*pi*a*a/(eps*Lm**3)
assert abs(mesh-mesh_f) < 5e-5*Eb

# ---- s Gaussians in units a, Eb, rotated to the eigenbasis of k^2
z = 2e-4*1.8**np.arange(47); p = z[:, None]+z[None, :]; zz = np.outer(z, z)
S = (2*np.sqrt(zz)/p)**1.5; Lc = cholesky(S, lower=True)
def orth(M): return solve_triangular(Lc, solve_triangular(Lc, M, lower=True).T, lower=True)
k2, Q = np.linalg.eigh(orth(6*zz/p*S)); assert k2[0] > 0
def rot(M):
    M = Q.T@orth(M)@Q
    return (M+M.T)/2
def erfc_over_r(p, g):
    r = np.sqrt(p+g*g)
    return 2*np.sqrt(p/pi)*p/(r*(r+g))
V = rot(4*np.sqrt(p/pi)*S); pVp = rot(16*zz/np.sqrt(pi*p)*S); H0 = np.diag(k2)-V
def lowest(M):
    c = np.linalg.eigh(M)[1][:, 0]
    return c@M@c
E0 = lowest(H0); assert abs(E0+1) < 1e-5
shift_sr = lambda dl, g: lowest(H0 - 2*dl*rot(erfc_over_r(p, g)*S)) - E0
shift_ct = lambda Jp, b: lowest(H0 + Jp*(b/pi)**1.5*rot((p/(p+b))**1.5*S)) - E0
def zero_energy(lam):
    sol = solve_ivp(lambda t, y: [y[1], -2*lam*erfc(t)/t*y[0]], (1e-8, 7), [1e-8, 1.0],
                    rtol=1e-11, atol=1e-13)
    return sol.y[:, -1]
def scat(lam):
    u, du = zero_energy(lam)
    return 7-u/du
born = (2*shift_sr(1.5, 400)*400**2 - shift_sr(1.5, 200)*200**2)/1.5
assert abs(born+2) < 0.02
strong = shift_sr(0.5*500, 500)*500/(4*scat(0.5)); assert abs(strong-1) < 0.03
assert abs(scat(0.5)/(-0.25)-1) > 0.2          # this case lies well beyond the Born limit
assert abs(shift_ct(1e-4, 400.0**2)*pi/1e-4-1) < 0.02
lam_c = brentq(lambda t: zero_energy(t)[1], 0.9, 3.0)
zc = 1e-10*1.8**np.arange(56); pc_ = zc[:, None]+zc[None, :]; zzc = np.outer(zc, zc)
Sc = (2*np.sqrt(zzc)/pc_)**1.5; nrm = 1/np.sqrt(9*zzc)**0.5
lam_g = 1/eigh(2*erfc_over_r(pc_, 1.0)*Sc*nrm, 6*zzc/pc_*Sc*nrm, eigvals_only=True)[-1]
assert abs(lam_g/lam_c-1) < 1e-3

# ---- k.p model: form factor from explicit 4x4 projectors
sx, sy, sz = np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])
als = [np.kron(sx, t) for t in (sx, sy, sz)]; beta = np.kron(sz, np.eye(2))
Gm = beta@als[0]@als[1]@als[2]; rng = np.random.default_rng(1)
def proj(k, m):
    U = np.linalg.eigh(m*beta + sum(k[i]*als[i] for i in range(3)))[1]
    return U[:, 2:]@U[:, 2:].conj().T, U[:, :2]@U[:, :2].conj().T
for t in range(5):
    k, kp = rng.normal(size=(2, 3)); m = 0.7; (Pp, Pm), (Rp, Rm) = proj(k, m), proj(kp, m)
    F = 0.5*(1+(m*m+k@kp)/np.sqrt((m*m+k@k)*(m*m+kp@kp)))
    assert abs(Pp@Rp@Gm@Pm - F*Pp@Gm).max() < 1e-12 and abs(np.trace(Pp@Gm)) < 1e-12
    assert abs(Pp@Rm@Gm@Pm - (1-F)*Pp@Gm).max() < 1e-12
def kp_model(x, check=False):
    m = 1/(2*x); E = np.sqrt(m*m+m*k2); kin = np.diag(2*m*k2/(E+m))
    rest = np.outer(m/E, m/E)*V + m*pVp/np.outer(E, E)
    A0 = kin-(V+rest)/2; Bm = -(V-rest)/2; I = np.eye(len(k2)); tda = lowest(A0); full = tda
    for it in range(6):
        M = Bm@np.linalg.solve(A0+(4*m+full)*I, Bm); full = lowest(A0-(M+M.T)/2)
    if check:
        ev = np.linalg.eigvals(np.block([[A0+2*m*I, Bm], [-Bm, -A0-2*m*I]])).real
        assert abs(ev[ev > 0].min()-2*m-full) < 1e-5
    npar = lowest(kin-V)
    return np.array([npar-E0, tda-npar, full-tda])
pw = np.array([1, 1, 1.5]); xa = 1e-4
coef = 2*kp_model(xa/4)/(xa/4)**pw - kp_model(xa)/xa**pw
cB = -8*np.sqrt(2)/pi*(5/3-pi/2)
Iq = quad(lambda t: (np.hypot(1, t)-1)/((1+t*t)*(np.hypot(1, t)+1)**2), 0, np.inf)[0]
assert abs(Iq-(5/3-pi/2)) < 1e-7
assert abs(coef[0]+2.5) < 0.04 and abs(coef[1]-4) < 0.06 and abs(coef[2]/cB-1) < 0.04
out("erfc Born coefficient, extrapolated (formula -2)", born)
out("shift/(4 a_s/a) at mu*dalpha/gamma=0.5, gamma*a=500", strong)
out("gamma*a_s at strength 0.5 (Born -strength/2)", scat(0.5))
out("nonparabolic coefficient, extrapolated (formula -5/2)", coef[0])
out("overlap coefficient, extrapolated (formula 4)", coef[1])
out("beyond-TDA coefficient, extrapolated", coef[2]); out("beyond-TDA coefficient, formula", cB)
out("integral I (formula 5/3-pi/2)", Iq)

# ---- worked example
print(f"inputs: me={me}, mh={mh} m_e, eps={eps}, Eg={Eg} Ry, alpha={alpha}")
print(f"inputs: gamma={gam} 1/bohr, J={J} Ry bohr^3, s={s} bohr")
out("mu", mu, "m_e"); out("a", a, "bohr"); out("a", a*bohr_nm, "nm")
out("Eb", Eb, "Ry"); out("Eb", Eb*Ry_meV, "meV"); out("x=Eb/Eg", x0)
ev = levels(me, mh, eps, 0)
for n in (1, 2, 3): print(f"n={n}: formula {-Eb/n**2:.6e} Ry, diagonalized {ev[n-1]:.6e} Ry")
out("omega_1s Wannier", Eg-Eb, "Ry")
dl, ga = alpha*eps-1, gam*a; lam = mu*(alpha-1/eps)/gam
out("alpha*eps-1", dl); out("gamma*a", ga); out("mu(alpha-1/eps)/gamma", lam)
out("a_s of erfc term", scat(lam)/gam, "bohr")
out("erfc shift, Born contact", -2*dl/ga**2, "Eb"); out("erfc shift, 4a_s/a", 4*scat(lam)/ga, "Eb")
sr = shift_sr(dl, ga); out("erfc shift, diagonalized", sr, "Eb")
out("contact shift J/(pi a^3)", J/(pi*a**3*Eb), "Eb")
ct = shift_ct(J/(Eb*a**3), (a/s)**2); out("contact shift, diagonalized", ct, "Eb")
out("P", np.sqrt(Eg/(2*mu)), "Ry bohr"); out("coupling 2/(eps P)", 2/(eps*np.sqrt(Eg/(2*mu))))
kp0 = kp_model(x0, check=True)
for name, fv, nv_ in zip(("nonparabolic", "overlap", "beyond TDA"),
                         (-2.5*x0, 4*x0, cB*x0**1.5), kp0):
    print(f"{name} shift: leading {fv:.5g} Eb, diagonalized {nv_:.5g} Eb")
tot = sr+ct+kp0.sum(); out("sum of separate shifts", tot, "Eb")
out("binding with summed shifts", Eb*(1-tot), "Ry")
out("binding with summed shifts", Eb*(1-tot)*Ry_meV, "meV")
out("Madelung constant xi", xi); out("mesh period L", Lm, "bohr")
out("<w> continuum", 2/(eps*a), "Ry"); out("<w> mesh without q=0, summed", mesh, "Ry")
out("<w> mesh without q=0, formula", mesh_f, "Ry")
out("critical mu*alpha/gamma, ODE", lam_c); out("critical mu*alpha/gamma, Gaussians", lam_g)
out("example mu*alpha/gamma (no long-range exchange)", mu*alpha/gam)
assert mu*alpha/gam < lam_c
print("all good")
```

Printed output:

```
water 6-31G: alpha=0.25, eps=10.0, gamma=0.3 1/bohr, Slater factor 0.75
water max |Jacobian - (A+-B)| = 1.67893e-07 Ry
water orbital gap = 0.639356 Ry
water lowest TDA singlet = 0.557445 Ry
gap shift for constant kernel of 0.2 Ry = 0.2 Ry
1D Bloch reduction max error = 1.39858e-17 Ry
erfc Born coefficient, extrapolated (formula -2) = -1.99978
shift/(4 a_s/a) at mu*dalpha/gamma=0.5, gamma*a=500 = 1.00731
gamma*a_s at strength 0.5 (Born -strength/2) = -0.36904
nonparabolic coefficient, extrapolated (formula -5/2) = -2.49807
overlap coefficient, extrapolated (formula 4) = 3.99467
beyond-TDA coefficient, extrapolated = -0.345176
beyond-TDA coefficient, formula = -0.345255
integral I (formula 5/3-pi/2) = 0.0958703
inputs: me=0.2, mh=0.2 m_e, eps=10.0, Eg=0.1 Ry, alpha=0.25
inputs: gamma=0.1 1/bohr, J=20.0 Ry bohr^3, s=5.0 bohr
mu = 0.1 m_e
a = 100 bohr
a = 5.29177 nm
Eb = 0.001 Ry
Eb = 13.6057 meV
x=Eb/Eg = 0.01
n=1: formula -1.000000e-03 Ry, diagonalized -1.000000e-03 Ry
n=2: formula -2.500000e-04 Ry, diagonalized -2.500000e-04 Ry
n=3: formula -1.111111e-04 Ry, diagonalized -1.111111e-04 Ry
omega_1s Wannier = 0.099 Ry
alpha*eps-1 = 1.5
gamma*a = 10
mu(alpha-1/eps)/gamma = 0.15
a_s of erfc term = -0.828177 bohr
erfc shift, Born contact = -0.03 Eb
erfc shift, 4a_s/a = -0.0331271 Eb
erfc shift, diagonalized = -0.0298397 Eb
contact shift J/(pi a^3) = 0.0063662 Eb
contact shift, diagonalized = 0.00550469 Eb
P = 0.707107 Ry bohr
coupling 2/(eps P) = 0.282843
nonparabolic shift: leading -0.025 Eb, diagonalized -0.022594 Eb
overlap shift: leading 0.04 Eb, diagonalized 0.030062 Eb
beyond TDA shift: leading -0.00034525 Eb, diagonalized -0.00034441 Eb
sum of separate shifts = -0.0172116 Eb
binding with summed shifts = 0.00101721 Ry
binding with summed shifts = 13.8399 meV
Madelung constant xi = 2.8373
mesh period L = 1200 bohr
<w> continuum = 0.002 Ry
<w> mesh without q=0, summed = 0.00153439 Ry
<w> mesh without q=0, formula = 0.00153439 Ry
critical mu*alpha/gamma, ODE = 1.42439
critical mu*alpha/gamma, Gaussians = 1.42439
example mu*alpha/gamma (no long-range exchange) = 0.25
all good
```
